Dear colleague,

You want to know how fast the Mn²⁺ emission of a heavily doped ZnS layer is quenched when the excitation wanders from ion to ion before it meets a trap. The late decay rate has two limits. One is set by diffusion and the other by hopping, and I derive both here.

## Premises and notation

"Donor" and "acceptor" refer to energy, not to electrons. Donors are the luminescent ions, with density $N_D$. Acceptors are the quenching centres, with density $N_A$.

1. An excitation passes from a donor to an acceptor at distance $R$ at the rate $C_{DA}/R^6$, and from a donor to another donor at the rate $C_{DD}/R^6$.
2. An acceptor never returns the excitation.
3. Excitations are so few that they do not meet.
4. All donors share the same intrinsic decay rate $k_0$. It multiplies every survival probability by $e^{-k_0t}$, so I omit it until the end. The total late rate is then $k_0+W$, where $W$ is the quenching rate.
5. Acceptors are dilute, and I keep the leading order in $N_A$.

## The diffusion limit

Here the donor steps are short compared with the distance over which an acceptor captures. The excitation density $u$ then obeys a diffusion equation with coefficient $D$. I give each acceptor a sphere of radius $b$ with $\tfrac{4\pi}{3}b^3N_A=1$, and let no net flux cross its surface:

$$\frac{\partial u}{\partial t}=D\nabla^2u-\frac{C_{DA}}{r^6}\,u,\qquad \left.\frac{\partial u}{\partial r}\right|_{b}=0 .$$

In this finite cell the late decay is $e^{-\lambda t}$, with $\lambda$ the lowest eigenvalue. For the spherically symmetric lowest mode, set $u=\chi/r$, $\lambda=Dq^2$ and $\ell=(C_{DA}/D)^{1/4}$. Then

$$\chi''=\frac{\ell^4}{r^6}\chi-q^2\chi .$$

**Near the acceptor** ($r\ll1/q$) the last term drops out. Put $\chi=\sqrt r\,F(z)$ with $z=\ell^2/(2r^2)$, so that $dz/dr=-2z/r$. Differentiating twice gives

$$\chi''=r^{-3/2}\left(4z^2F''+4zF'-\tfrac14F\right),$$

while the sink term is $r^{-3/2}\,4z^2F$. Equating the two and dividing by 4,

$$z^2F''+zF'-\left(z^2+\tfrac1{16}\right)F=0 .$$

This is the modified Bessel equation of order $1/4$. As $r\to0$, $z\to\infty$, and the bounded solution is $F=K_{1/4}(z)$.

For $r\gg\ell$, $z$ is small and

$$K_{1/4}(z)\simeq\tfrac12\left[\Gamma(\tfrac14)\left(\tfrac z2\right)^{-1/4}+\Gamma(-\tfrac14)\left(\tfrac z2\right)^{1/4}\right].$$

With $(z/2)^{1/4}=(\ell/2r)^{1/2}$ and $\Gamma(-\tfrac14)=-4\,\Gamma(\tfrac34)$, this becomes

$$\chi\propto r-a,\qquad a=\sigma\,\ell,\qquad \sigma=\frac{2\,\Gamma(3/4)}{\Gamma(1/4)}=\frac{\Gamma(3/4)}{2\,\Gamma(5/4)} .$$

The number is $\sigma$ = 0.676. The length $a$ is the radius of the perfectly absorbing sphere that would have the same effect at a distance.

**Far from the acceptor** ($r\gg\ell$) the sink term drops out, and $\chi''=-q^2\chi$. The solution that joins $r-a$ in the overlap $\ell\ll r\ll1/q$ is, to leading order, $\chi\propto\sin q(r-a)$. The condition $u'(b)=0$ means $\chi'(b)=\chi(b)/b$, or

$$\tan q(b-a)=qb .$$

With $x=qb$, the lowest root satisfies

$$\frac ab=1-\frac{\arctan x}{x}=\frac{x^2}{3}-\dots$$

Hence $x^2\to3a/b$ as $a/b\to0$. In that limit $q\ell$ vanishes as $(\ell/b)^{3/2}$, so the overlap region exists. The eigenvalue is $\lambda=Dx^2/b^2=3Da/b^3=4\pi DaN_A$. Inserting $a$,

$$\boxed{W_{\rm diff}=4\pi\sigma\,C_{DA}^{1/4}D^{3/4}N_A}$$

## The hopping limit

Now let a single hop carry the excitation into fresh surroundings. I add two premises:

6. Donors and acceptors are points placed at random, and after each hop the acceptor surroundings are drawn anew.
7. Every donor releases its excitation to other donors at one common rate $w_0$, the most probable value of the total donor–donor rate.

**Static surroundings.** Consider random partners of density $N$ and coefficient $C$ around one excited ion. Averaging over $M$ partners in a volume $M/N$, and letting $M\to\infty$, gives the survival probability

$$\left\langle e^{-t\sum_jC/R_j^6}\right\rangle=\exp\left[-N\int_0^\infty4\pi r^2\left(1-e^{-Ct/r^6}\right)dr\right].$$

With $r^3=\sqrt{Ct}/s$ the integral becomes

$$\frac{4\pi}{3}\sqrt{Ct}\int_0^\infty\frac{1-e^{-s^2}}{s^2}\,ds=\frac{4\pi^{3/2}}{3}\sqrt{Ct},$$

because integration by parts turns the $s$-integral into $\int_0^\infty2e^{-s^2}ds=\sqrt\pi$. The survival probability is therefore

$$e^{-\gamma\sqrt t},\qquad \gamma=\tfrac43\pi^{3/2}N\sqrt C .$$

I write $\gamma_A$ for acceptors ($N_A$, $C_{DA}$) and $\gamma_D$ for donors ($N_D$, $C_{DD}$).

**The most probable hop rate.** Let $p(w)$ be the distribution of the total donor–donor rate $w$. Its Laplace transform is $e^{-\gamma_D\sqrt t}$, which is met by

$$p(w)=\frac{\gamma_D}{2\sqrt\pi}\,w^{-3/2}e^{-\gamma_D^2/(4w)} .$$

To verify this, put $w=1/y^2$. The transform becomes

$$\frac{\gamma_D}{\sqrt\pi}\int_0^\infty e^{-\gamma_D^2y^2/4-t/y^2}dy=e^{-\gamma_D\sqrt t},$$

by the standard integral $\int_0^\infty e^{-Ay^2-B/y^2}dy=\tfrac12\sqrt{\pi/A}\,e^{-2\sqrt{AB}}$ for positive $A$ and $B$. The maximum of $p$ follows from

$$\frac{d\ln p}{dw}=-\frac{3}{2w}+\frac{\gamma_D^2}{4w^2}=0,$$

so that

$$w_0=\frac{\gamma_D^2}{6}=\left(\frac{2\pi}{3}\right)^3C_{DD}N_D^2 .$$

**Survival with hops.** Either the excitation has not yet hopped, or its first hop came at $t'$ and it started afresh. With $h(t)=e^{-\gamma_A\sqrt t}$,

$$S(t)=h(t)e^{-w_0t}+w_0\int_0^th(t')e^{-w_0t'}S(t-t')\,dt' .$$

The Laplace transform, marked by a tilde, is

$$\tilde S(s)=\frac{\tilde h(s+w_0)}{1-w_0\tilde h(s+w_0)} .$$

A pole at $s=-W$ gives the decay $e^{-Wt}$. Its condition is $w_0\tilde h(w_0-W)=1$.

For real argument, $\tilde h$ falls steadily from $\tilde h(0)=2/\gamma_A^2$, and $w_0\tilde h(w_0)<1$ because $h<1$ for $t>0$. So if $\gamma_A^2<2w_0$ there is one real root with $0<W<w_0$. It is a simple pole because the slope of $\tilde h$ is not zero. Off the real axis $|\tilde h|$ is smaller than at the real part of its argument, so no other pole lies at or to the right of $-W$. The late decay is therefore exponential.

To find $W$, substitute $t=y^2$ in $\tilde h$, integrate by parts and complete the square:

$$\tilde h(s)=\frac1s-\frac{\gamma_A\sqrt\pi}{2s^{3/2}}\,e^{\gamma_A^2/(4s)}\,\mathrm{erfc}\frac{\gamma_A}{2\sqrt s} .$$

With $x=W/w_0$ (a new use of the letter) and $g=\gamma_A/\sqrt{w_0}$, the pole condition reads

$$\frac{x}{1-x}=\frac{g\sqrt\pi}{2(1-x)^{3/2}}\,e^{g^2/[4(1-x)]}\,\mathrm{erfc}\frac{g}{2\sqrt{1-x}} .$$

As $g\to0$ the root goes to zero, and to leading order $x=g\sqrt\pi/2$. Hence

$$W=\frac{\sqrt\pi}{2}\gamma_A\sqrt{w_0}=\frac{2\pi^2}{3}N_A\sqrt{C_{DA}w_0} .$$

Inserting $\sqrt{w_0}=(2\pi/3)^{3/2}\sqrt{C_{DD}}\,N_D$,

$$\boxed{W_{\rm hop}=\pi\left(\frac{2\pi}{3}\right)^{5/2}\sqrt{C_{DA}C_{DD}}\;N_AN_D}$$

The numerical coefficient is 19.9.

**What premise 7 does.** Suppose the full spread $p(w)$ is kept and a new $w$ is drawn after each hop. The chance of no hop up to $t$ is then $e^{-\gamma_D\sqrt t}$. The survival probability is at least that of never hopping and never being captured, $e^{-(\gamma_A+\gamma_D)\sqrt t}$. This falls more slowly than any exponential, so the purely exponential tail rests on the common hop rate.

The mean quenching time $T=\int_0^\infty S\,dt$ still exists. Integrating the corresponding renewal equation over all times gives

$$T=\frac{2}{(\gamma_A+\gamma_D)^2}+\frac{\gamma_D}{\gamma_A+\gamma_D}\,T,\qquad T=\frac{2}{\gamma_A(\gamma_A+\gamma_D)} .$$

For dilute acceptors $1/T\to\gamma_A\gamma_D/2=\tfrac{8\pi^3}{9}\sqrt{C_{DA}C_{DD}}\,N_AN_D$. This is 1.38 times $W_{\rm hop}$, with the same dependence on both densities. The coefficient depends on how the spread of hop rates is treated, but the scaling is the same in both treatments.

## Which limit, and which power of the doping?

For hopping, an acceptor captures faster than the excitation leaves within the radius $R_w$ where $C_{DA}/R_w^6=w_0$. In units of the donor spacing $N_D^{-1/3}$,

$$R_wN_D^{1/3}=\left(\frac{3}{2\pi}\right)^{1/2}\left(\frac{C_{DA}}{C_{DD}}\right)^{1/6} .$$

If $C_{DD}\ge C_{DA}$, this is at most 0.691. A hop over one donor spacing is then longer than the capture radius, in keeping with the premise of fresh surroundings.

For diffusion, point donors supply two dimensional quantities, $C_{DD}$ and $N_D$, from which a diffusion coefficient can be formed in one way:

$$D=\kappa\,C_{DD}N_D^{4/3} .$$

The pure number $\kappa$ depends on the arrangement of the donors. On a simple cubic array of spacing $d=N_D^{-1/3}$ with hops to the six nearest neighbours, $D=\tfrac16\cdot6\cdot(C_{DD}/d^6)\,d^2$, so $\kappa=1$. In general,

$$aN_D^{1/3}=\sigma\kappa^{-1/4}\left(\frac{C_{DA}}{C_{DD}}\right)^{1/4} .$$

With $\kappa=1$, steps short compared with $a$ thus require $C_{DA}\gg C_{DD}$. The diffusion rate becomes

$$W_{\rm diff}=4\pi\sigma\kappa^{3/4}C_{DA}^{1/4}C_{DD}^{3/4}N_AN_D .$$

Both limits are proportional to $N_AN_D$. What you see on changing the Mn content depends on what the acceptors do:

- If $N_A$ stays fixed, $W\propto N_D$.
- If a fixed small fraction $f$ of the Mn concentration acts as traps, $N_A=fN_D$ and $W\propto N_D^2$. This is the quadratic law of self-quenching.
- If $N_A\propto N_D^m$, then $W\propto N_D^{1+m}$.

## Numbers for a model of ZnS:Mn

Take a model layer of ZnS with Mn²⁺ donors at $N_D$ = 10²¹ cm⁻³ and trap fraction $f$ = 0.01. The following parameters are assumed, so the results belong to the model:

- intrinsic decay rate $k_0$ = 1000 s⁻¹;
- donor–donor transfer radius $R_{DD}$ = 1.5 nm, defined by $C_{DD}=k_0R_{DD}^6$;
- donor–acceptor transfer radius $R_{DA}$ = 1.2 nm, defined by $C_{DA}=k_0R_{DA}^6$.

These give $C_{DD}$ = 1.14 × 10⁻³⁸ cm⁶ s⁻¹ and $C_{DA}$ = 2.99 × 10⁻³⁹ cm⁶ s⁻¹. Since $C_{DD}>C_{DA}$, I use the hopping formula. The hop rate is $w_0$ = 1.05 × 10⁵ s⁻¹, and the capture radius is $R_w$ = 0.553 nm against a donor spacing of 1.00 nm.

The acceptors are dilute enough for the pole to exist, since $g^2$ = 1.57 × 10⁻⁴ is below 2. The boxed formula gives $W$ = 1160 s⁻¹. Solving the full pole condition numerically gives 1160 s⁻¹, which agrees within one percent.

Doubling the Mn content at fixed $f$ multiplies $W$ by four:

| $N_D$ (cm⁻³) | $W$ (s⁻¹) | late decay time $1/(k_0+W)$ (ms) |
|---|---|---|
| 10²¹ | 1160 | 0.462 |
| 2.0 × 10²¹ | 4650 | 0.177 |

Without traps the decay time would be 1.00 ms. At the lower doping, quenching already exceeds the intrinsic decay. To test the quadratic law on your samples, subtract $k_0$ from the late decay rate before plotting it against $N_D$ on logarithmic axes: for a fixed trap fraction the model predicts a slope of 2.